# How 2x1 and 2x2 Interfaces on Si(111) Fold Conduction Valleys: test program

```python
"""
Result under test: six silicon conduction valleys at +-kappa*(2 pi/a) on the
cubic axes are projected on the (111) plane. With m = sqrt(2/3)*(2 pi/a):
  1x1 interface: all six lie at kappa*m from the zone centre;
  2x1 interface: two fold to (1-kappa)*m, four stay at kappa*m;
  2x2 interface: all six fold to (1-kappa)*m.      (1/2 < kappa < 1)
Symbols: a lattice constant; wavevectors are in units of 2 pi/a, but in
1/nm where a name ends in _nm and throughout the tunnelling part (p0, q, k, p);
energies in eV unless a name ends in _Ry; masses in free-electron masses.
The bands come from a local empirical pseudopotential (no spin-orbit term).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

# ---------- inputs ----------
a_nm = 0.543
form_factor_Ry = {3: -0.21, 8: 0.04, 11: 0.08}
barrier_eV, gap_nm, band_depth_eV = 4.0, 0.6, 8.0
temperature_K, misfit, domain_nm = 300.0, 0.012, 20.0

rydberg_eV = const.physical_constants["Rydberg constant times hc in eV"][0]
h2_2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
unit_nm = 2 * np.pi / a_nm
T0 = h2_2m * unit_nm**2                                   # eV


# ---------- bulk bands ----------
def make_basis(cut):
    """Reciprocal vectors up to squared length cut, and potential matrix."""
    G = np.array([g for g in itertools.product(range(-6, 7), repeat=3)
                  if len({x % 2 for x in g}) == 1
                  and sum(x * x for x in g) <= cut])
    D = G[:, None, :] - G[None, :, :]
    n2 = (D**2).sum(axis=2)
    V = np.zeros(n2.shape)
    for shell, value in form_factor_Ry.items():
        V[n2 == shell] = value * rydberg_eV
    return G, V * np.cos(np.pi * D.sum(axis=2) / 4)


basis = make_basis(24)
basis_large = make_basis(35)
short_G = make_basis(12)[0]


def bands(k, chosen=basis):
    G, V = chosen
    kinetic = T0 * ((np.asarray(k) + G)**2).sum(axis=1)
    return np.linalg.eigvalsh(V + np.diag(kinetic))


def conduction(k, chosen=basis):
    """Lowest conduction band, k first moved into the bulk zone."""
    moved = np.asarray(k) - short_G
    return bands(moved[np.argmin((moved**2).sum(axis=1))], chosen)[4]


def find_valley(chosen):
    res = minimize_scalar(lambda x: bands([x, 0, 0], chosen)[4],
                          bounds=(0.5, 1.0), method="bounded",
                          options={"xatol": 1e-7})
    return res.x, res.fun


kappa, E_min = find_valley(basis)
kappa_large, E_min_large = find_valley(basis_large)
assert 0.5 < kappa < 1 and abs(kappa - kappa_large) < 0.01
gap_eV = E_min - bands([0, 0, 0])[3]

# Search of the irreducible wedge of the bulk zone: are there other minima
# below the one found on the cubic axis?
grid = np.arange(11) / 10
wedge = [(x, y, z) for x in grid for y in grid for z in grid
         if x >= y >= z and x + y + z <= 1.5 + 1e-9]
wedge_E = np.array([bands(k)[4] for k in wedge])
lowest = wedge[int(np.argmin(wedge_E))]
assert lowest[1] == 0 and lowest[2] == 0
assert wedge_E.min() >= E_min - 1e-6

step = 0.01


def valley_mass(direction):
    k0, d = np.array([kappa, 0, 0]), step * np.array(direction)
    second = (bands(k0 + d)[4] + bands(k0 - d)[4] - 2 * E_min) / step**2
    return 2 * T0 / second


m_long, m_trans = valley_mass([1, 0, 0]), valley_mass([0, 1, 0])
assert m_long > m_trans > 0

# ---------- folding by brute force ----------
surface_cell = 0.5 * np.array([[1, -1, 0], [0, 1, -1]])   # in units of a
normal = np.ones(3) / np.sqrt(3)
axes = np.eye(3)
signs = np.array([1, -1, 1, -1, 1, -1])
valley_dirs = signs[:, None] * np.repeat(axes, 2, axis=0)
integers = np.array(list(itertools.product(range(-6, 7), repeat=2)))


def project(k):
    return k - (k @ normal) * normal


def fold_distance(k, supercell):
    """Distance from k to the nearest supercell reciprocal vector."""
    recip = np.linalg.pinv(np.array(supercell) @ surface_cell).T
    return np.linalg.norm(project(k) - integers @ recip, axis=1).min()


cells = {"1x1": [[1, 0], [0, 1]], "2x1": [[2, 0], [0, 1]],
         "2x2": [[2, 0], [0, 2]]}
m_len = np.sqrt(2 / 3)
near, far = (1 - kappa) * m_len, kappa * m_len
expected = {"1x1": [far] * 6, "2x1": [near] * 2 + [far] * 4,
            "2x2": [near] * 6}
distances = {}
for name, cell in cells.items():
    distances[name] = np.array([fold_distance(kappa * v, cell)
                                for v in valley_dirs])
    assert np.allclose(distances[name], expected[name], atol=1e-10)
count = {n: int((d < m_len / 2).sum()) for n, d in distances.items()}

# The four valleys left out by 2x1 sit near the corner of its zone.
for v in valley_dirs[2:]:
    assert np.isclose(fold_distance(kappa * v - axes[1], cells["2x1"]), near)
# A valley less than half way to the boundary would not be brought closer.
assert np.isclose(fold_distance(0.4 * axes[0], cells["2x2"]), 0.4 * m_len)

# Every way of drawing a doubled cell folds exactly one opposite pair.
pairs_found, n_cells = set(), 0
for p, q, r, s in itertools.product(range(-2, 3), repeat=4):
    if abs(p * s - q * r) == 2:
        n_cells += 1
        hit = tuple(i for i, v in enumerate(valley_dirs)
                    if fold_distance(kappa * v, [[p, q], [r, s]]) < m_len / 2)
        assert len(hit) == 2 and hit[0] // 2 == hit[1] // 2
        pairs_found.add(hit)
assert len(pairs_found) == 3

# ---------- allowed momentum transfers from real-space patterns ----------
rng = np.random.default_rng(4)
N = 12
n_transfers = {}
for name, shape in (("1x1", (1, 1)), ("2x1", (2, 1)), ("2x2", (2, 2))):
    motif = rng.uniform(0.5, 1.5, shape)
    pattern = np.tile(motif, (N // shape[0], N // shape[1]))
    amplitude = np.abs(np.fft.fft2(pattern)) / N**2
    present = {tuple(int(x) for x in q)
               for q in np.argwhere(amplitude > 1e-10)}
    # Transfer (i,j)/N is allowed if its phase on each cell vector is 2 pi n.
    allowed = {(i, j) for i in range(N) for j in range(N)
               if (i * shape[0]) % N == 0 and (j * shape[1]) % N == 0}
    assert present == allowed
    n_transfers[name] = len(present)
# A 2x2 pattern can lack one transfer that its square contains.
i, j = np.indices((N, N))
partial = np.cos(np.pi * i) + np.cos(np.pi * j)
first_order = abs(np.fft.fft2(partial)[N // 2, N // 2]) / N**2
second_order = abs(np.fft.fft2(partial**2)[N // 2, N // 2]) / N**2
assert first_order < 1e-12 and second_order > 0.1

# ---------- conduction threshold at the interface zone centre ----------
def line_minimum(k_start):
    """Minimum over one full period along the surface normal."""
    def energy(t):
        return conduction(np.asarray(k_start) + t * np.ones(3))
    ts = np.linspace(-0.5, 0.5, 41)
    es = [energy(t) for t in ts]
    t0 = ts[int(np.argmin(es))]
    res = minimize_scalar(energy, bounds=(t0 - 0.025, t0 + 0.025),
                          method="bounded", options={"xatol": 1e-5})
    return min(res.fun, min(es)) - E_min


centre_line = line_minimum(np.zeros(3))
M_lines = [line_minimum(axis) for axis in axes]
assert max(M_lines) - min(M_lines) < 0.01      # finite plane-wave basis
threshold = {"1x1": centre_line, "2x1": min(centre_line, M_lines[0]),
             "2x2": min([centre_line] + M_lines)}
assert threshold["1x1"] > 3 * threshold["2x1"]

m_proj = (2 * m_long + m_trans) / 3
ellipsoid_eV = T0 * near**2 / m_proj
inverse_mass = np.diag([1 / m_long, 1 / m_trans, 1 / m_trans])


def ellipsoid_minimum(q):
    def energy(t):
        k = q + t * normal
        return T0 * k @ inverse_mass @ k
    return minimize_scalar(energy).fun


along = project(axes[0]) / m_len
across = np.cross(normal, along)
assert np.isclose(ellipsoid_minimum(near * along), ellipsoid_eV, rtol=1e-7)
assert np.isclose(ellipsoid_minimum(near * across),
                  T0 * near**2 / m_trans, rtol=1e-7)
# The real band is not exactly parabolic, hence the loose tolerance.
ellipsoid_error = ellipsoid_eV / threshold["2x1"] - 1
assert abs(ellipsoid_error) < 0.25

# ---------- tunnelling weight at parallel wavevector q ----------
near_nm, far_nm, m_nm = near * unit_nm, far * unit_nm, m_len * unit_nm
p0 = np.sqrt(barrier_eV / h2_2m)


def weight(q):
    return np.exp(-2 * gap_nm * (np.sqrt(p0**2 + q**2) - p0))


def matched_transmission(q):
    """Square barrier between equal metals, solved by wave matching."""
    k = np.sqrt(band_depth_eV / h2_2m - q**2)
    p = np.sqrt(p0**2 + q**2)
    lo, hi = np.exp(-p * gap_nm), np.exp(p * gap_nm)
    matrix = np.array([[1, -1, -1, 0], [-1j * k, p, -p, 0],
                       [0, lo, hi, -1], [0, -p * lo, p * hi, -1j * k]])
    return abs(np.linalg.solve(matrix, [-1, -1j * k, 0, 0])[3])**2


matched = {q: matched_transmission(q) / matched_transmission(0.0)
           for q in (near_nm, far_nm)}
for q, value in matched.items():
    assert abs(weight(q) / value - 1) < 0.2     # smooth prefactor left out

# ---------- sizes of neglected effects ----------
kT = const.k * temperature_K / const.e
thermal_nm = np.sqrt(m_proj * kT / h2_2m)
misfit_nm = misfit * m_nm
blur_nm = 2 * np.pi / domain_nm

# ---------- output ----------
print(f"lattice constant (input): {a_nm:.3f} nm")
print("form factors (input), squared length 3, 8, 11: "
      + ", ".join(f"{v:.2f}" for v in form_factor_Ry.values()) + " Ry")
print(f"plane waves, main and larger basis: {len(basis[0])}, "
      f"{len(basis_large[0])}")
print(f"unit 2 pi/a: {unit_nm:.3f} 1/nm")
print(f"indirect gap of the model: {gap_eV:.3f} eV")
print(f"valley position kappa: {kappa:.4f}")
print(f"kappa in larger basis: {kappa_large:.4f}")
print(f"valley energy shift in larger basis: "
      f"{1000 * (E_min_large - E_min):.2f} meV")
print(f"longitudinal, transverse mass: {m_long:.3f}, {m_trans:.3f} m")
print(f"projected mass along centre-M line: {m_proj:.3f} m")
print(f"centre-to-M distance: {m_nm:.3f} 1/nm")
print(f"unfolded valley distance: {far_nm:.3f} 1/nm")
print(f"folded valley distance: {near_nm:.3f} 1/nm")
print(f"ratio unfolded/folded: {far / near:.2f}")
for name in cells:
    print(f"{name}: valleys near centre {count[name]}, "
          f"transfers per 1x1 zone {n_transfers[name]}")
    print(f"{name}: distances (x,-x,y,-y,z,-z) "
          + " ".join(f"{d * unit_nm:.3f}" for d in distances[name]) + " 1/nm")
    print(f"{name}: threshold at zone centre above band minimum "
          f"{threshold[name]:.3f} eV")
print(f"doubled cells enumerated: {n_cells}, "
      f"distinct pairs folded: {len(pairs_found)}")
print(f"partial 2x2 pattern, missing transfer: in pattern "
      f"{first_order:.3f}, in its square {second_order:.3f}")
print(f"ellipsoid estimate of 2x1 threshold: {ellipsoid_eV:.3f} eV")
print(f"ellipsoid error against full band: {100 * ellipsoid_error:.1f} %")
print(f"barrier height, width (input): {barrier_eV:.1f} eV, {gap_nm:.1f} nm")
print(f"metal band depth for matching (input): {band_depth_eV:.1f} eV")
print(f"decay constant p: {p0:.3f} 1/nm")
print(f"tunnelling weight at folded valley: {weight(near_nm):.3f}")
print(f"tunnelling weight at unfolded valley: {weight(far_nm):.4f}")
print(f"same by wave matching: {matched[near_nm]:.3f}, "
      f"{matched[far_nm]:.4f}")
print(f"weight ratio folded/unfolded: {weight(near_nm)/weight(far_nm):.1f}")
print(f"thermal valley spread at {temperature_K:.0f} K: "
      f"{thermal_nm:.3f} 1/nm")
print(f"misfit {100 * misfit:.1f} % (rough), shift of M if relaxed: "
      f"{misfit_nm:.3f} 1/nm")
print(f"blur 2 pi/L for domain L = {domain_nm:.0f} nm: {blur_nm:.3f} 1/nm")
print(f"domain size where blur equals folded distance: "
      f"{2 * np.pi / near_nm:.2f} nm")
print(f"change of folded distance for kappa + 0.01: "
      f"{-0.01 * m_nm:.3f} 1/nm")
print("all assertions hold")
```

Output:

```
lattice constant (input): 0.543 nm
form factors (input), squared length 3, 8, 11: -0.21, 0.04, 0.08 Ry
plane waves, main and larger basis: 137, 229
unit 2 pi/a: 11.571 1/nm
indirect gap of the model: 0.819 eV
valley position kappa: 0.8529
kappa in larger basis: 0.8537
valley energy shift in larger basis: -6.72 meV
longitudinal, transverse mass: 0.872, 0.184 m
projected mass along centre-M line: 0.643 m
centre-to-M distance: 9.448 1/nm
unfolded valley distance: 8.058 1/nm
folded valley distance: 1.390 1/nm
ratio unfolded/folded: 5.80
1x1: valleys near centre 0, transfers per 1x1 zone 1
1x1: distances (x,-x,y,-y,z,-z) 8.058 8.058 8.058 8.058 8.058 8.058 1/nm
1x1: threshold at zone centre above band minimum 1.063 eV
2x1: valleys near centre 2, transfers per 1x1 zone 2
2x1: distances (x,-x,y,-y,z,-z) 1.390 1.390 8.058 8.058 8.058 8.058 1/nm
2x1: threshold at zone centre above band minimum 0.114 eV
2x2: valleys near centre 6, transfers per 1x1 zone 4
2x2: distances (x,-x,y,-y,z,-z) 1.390 1.390 1.390 1.390 1.390 1.390 1/nm
2x2: threshold at zone centre above band minimum 0.114 eV
doubled cells enumerated: 184, distinct pairs folded: 3
partial 2x2 pattern, missing transfer: in pattern 0.000, in its square 2.000
ellipsoid estimate of 2x1 threshold: 0.114 eV
ellipsoid error against full band: 0.7 %
barrier height, width (input): 4.0 eV, 0.6 nm
metal band depth for matching (input): 8.0 eV
decay constant p: 10.246 1/nm
tunnelling weight at folded valley: 0.894
tunnelling weight at unfolded valley: 0.0352
same by wave matching: 0.902, 0.0394
weight ratio folded/unfolded: 25.4
thermal valley spread at 300 K: 0.660 1/nm
misfit 1.2 % (rough), shift of M if relaxed: 0.113 1/nm
blur 2 pi/L for domain L = 20 nm: 0.314 1/nm
domain size where blur equals folded distance: 4.52 nm
change of folded distance for kappa + 0.01: -0.094 1/nm
all assertions hold
```
